Voltage probes in a perfect single-mode wire: from ballistic to Ohmic

**The problem**

A perfect wire with one spin-degenerate mode joins a left reservoir L to a right reservoir R. Their chemical potentials, written as energies, are μ_L and μ_R, with eV = μ_L − μ_R > 0 and e > 0. The current I is e times the electron number current from left to right; the conventional electric current points the other way. The conductance is G = I/V.

A voltage probe P is a further reservoir attached to the wire. Its potential floats until it draws no net current. It stands for events in which an electron loses its phase and its memory of direction. Here the probe absorbs every electron that reaches it from either side and reflects none.

Take zero magnetic field and a small bias, with kT and eV far below the distance from the Fermi level to either subband edge. Interactions enter through the probes alone.

(a) How many channels must the probe have?

(b) Find G with one probe. Does it matter whether the probe heats up?

(c) Find the resistance with N identical probes in series, a distance d apart, with half a spacing at each end.

(d) Find the diffusion constant and the mobility to which this corresponds.

(e) Evaluate the results for effective mass 0.07 electron masses, Fermi energy E_F = 5 meV, second subband at 12 meV, temperature 1 K, V = 0.1 mV and d = 1000 nm.

(f) What changes if the probes are replaced by coherent scatterers that each transmit half the electrons?

**Hints**

For (a), an outgoing channel cannot carry more than unit probability when all incoming channels are filled equally. Count what has to enter the probe.

For (b), write the probe current as what it emits minus what it absorbs. For the heating, balance energy as well as number.

For (c), each probe exchanges electrons with its nearest neighbours alone. Look at successive differences of potential.

For (d), electrons moving right in a segment come from the probe on its left, and those moving left come from the probe on its right.

For (f), combine two scatterers with an unknown phase between them, and average the logarithm of the transmission.

**Solution**

*(a) Channels of the probe*

Let T_ab be the total transmission probability to terminal a from terminal b, summed over channels but not over spin. If terminal a has M_a channels, conservation of probability gives

Σ_b T_ab = M_a and Σ_b T_ba = M_a.

Full absorption from both sides means T_PL = 1 and T_PR = 1. Hence M_P ≥ T_PL + T_PR = 2. The probe needs at least two channels; one can picture the wire as cut, with each open end running into the same reservoir.

Nothing is reflected or passes the probe directly, so T_LL = T_LR = 0. The sum for a = L then gives T_LP = 1, and likewise T_RP = 1. The probe feeds each half of the wire fully.

*(b) One probe*

With spin, the states moving in one direction have density 2/(hv) per unit length and energy, where v is the speed. Filling them over an energy window Δμ gives the current

e · v · 2/(hv) · Δμ = (2e/h)Δμ.

The speed cancels. Without a probe, Δμ = eV, so the conductance is G0 = 2e²/h.

With several terminals, the net current leaving reservoir a is its emission minus what it receives:

I_a = (2e/h)[Σ_{b≠a} T_ba μ_a − Σ_{b≠a} T_ab μ_b].

Both sums of coefficients equal M_a − T_aa, so this becomes

I_a = (2e/h) Σ_{b≠a} T_ab(μ_a − μ_b).

For the probe, both coefficients are 1:

0 = (μ_P − μ_L) + (μ_P − μ_R), hence μ_P = (μ_L + μ_R)/2.

The current leaving L is therefore

I = (2e/h)(μ_L − μ_P) = (2e/h)(μ_L − μ_R)/2 = (e²/h)V,

G = e²/h = G0/2.

The conductance has halved although no electron was reflected by the probe as a wave. Half of the absorbed electrons are re-emitted towards the side from which they came, and this return flow is the backscattering.

Now suppose the probe exchanges no net energy with anything but the wire. Put δ = eV/2, so that the reservoirs lie at μ_P ± δ. Relative to a sharp step at μ_P, a Fermi distribution displaced by ±δ at temperature T has the energy integral

∫(E − μ_P)[f(E) − θ(μ_P − E)] dE = δ²/2 + π²(kT)²/6.

The first term is the energy of the displaced step, and the second is the thermal broadening. The probe emits into two directions and absorbs from two, so

2 · π²(kT_P)²/6 = 2 · [δ²/2 + π²(kT)²/6],

T_P² = T² + 3(eV/2k)²/π².

The probe is warmer than the reservoirs. The number balance is unaffected, because ∫(f_a − f_P)dE = μ_a − μ_P whatever the two temperatures, provided the band bottom stays full. The conductance is G0/2 for a heated and for a cooled probe alike.

*(c) N probes*

Number the probes i = 1, …, N, and set μ_0 = μ_L and μ_{N+1} = μ_R. Each probe absorbs everything that reaches it, so it is linked to its two neighbours with transmission 1 and to nothing beyond them. Zero net current at probe i gives

(μ_i − μ_{i−1}) + (μ_i − μ_{i+1}) = 0,

μ_{i−1} − μ_i = μ_i − μ_{i+1}.

All successive differences are equal. There are N + 1 of them, and they add up to eV, so each is Δ = eV/(N + 1). The current is

I = (2e/h)Δ = (2e²/h)V/(N + 1),

G = G0/(N + 1).

The same factor follows from following one electron. After absorption it moves to either neighbour with probability 1/2. Let q_i be its chance of reaching R before L when it starts at probe i. Then q_i = (q_{i−1} + q_{i+1})/2, with q_0 = 0 and q_{N+1} = 1, so q_i = i/(N + 1). An electron from L first enters probe 1, and its transmission probability is q_1 = 1/(N + 1).

With half a spacing at each end, the length is L = Nd, and

R = (h/2e²)(N + 1) = (h/2e²)(1 + L/d).

The first term is the resistance of a perfect wire between its reservoirs, and the second grows in proportion to length. Each added probe costs the same h/2e², even in a short chain. The total resistance becomes proportional to length when N ≫ 1; the share of R that scales with length is N/(N + 1). The two terms are equal at N = 1, which marks the crossover. For N = 0 the formula L = Nd has no meaning as a length: a probe-free perfect wire has resistance h/2e² at any length.

The transmission values used so far were postulated. They were tested on a wave model: a chain of sites with hopping −1, at energy −0.6, in which each probe is a region of 120 sites with a smoothly varying absorption of peak strength 0.3, tied to one floating reservoir. One region absorbed all but about 1 part in 10⁸ of the incident flux, with reflection 3 × 10⁻¹⁰ and direct transmission 7 × 10⁻⁹. For one to four regions, G/G0 came out as 0.5000, 0.3333, 0.2500 and 0.2000, as derived.

*(d) Drift and diffusion*

Consider the segment between probes i and i + 1. Its right-movers are filled to μ_i and its left-movers to μ_{i+1}. Apart from a constant, its electron density per length is

n_i = (2/hv)(μ_i + μ_{i+1}).

The next segment has n_{i+1} = (2/hv)(μ_{i+1} + μ_{i+2}), so

n_i − n_{i+1} = (2/hv)(μ_i − μ_{i+2}) = (4/hv)Δ.

The number current is J = (2/h)Δ. The diffusion constant is the current divided by the density gradient:

D = J d/(n_i − n_{i+1}) = (2Δ/h) · d · hv/(4Δ) = vd/2.

A random walk gives the same value. The electron takes steps ±d, one in each time d/v, so its variance grows at the rate d²/(d/v) = vd. In one dimension this rate is 2D.

Because electrons are charged, a density change also creates an electric potential that opposes it, and the resulting field then drives part of the current. Near equilibrium, the response to a field and the response to a density gradient are linked by the Einstein relation. Since dn/dμ = 4/(hv),

σ = e²(dn/dμ)D = e² · 4/(hv) · vd/2 = (2e²/h)d = G0 d.

Its inverse is the resistance per length found in (c).

The mobility is σ/(ne). For a parabolic band in one dimension n ∝ √E_F, so dn/dμ = n/(2E_F), and

mobility = e(dn/dμ)D/n = eD/(2E_F).

The factor 2 belongs to one dimension and to a degenerate electron gas.

*(e) Numbers*

The Fermi speed is v = √(2E_F/m) = 1.585 × 10⁵ m/s, and the Fermi wavelength is 65.6 nm, well below the probe spacing. The unit of resistance is h/2e² = 12.906 kΩ. Then:

- no probe: R = 12.906 kΩ and I = 7.75 nA;
- one probe: R = 2 × 12.906 = 25.81 kΩ and I = 3.87 nA;
- ten probes, L = 10 000 nm: R = 11 × 12.906 = 141.97 kΩ and I = 0.704 nA.

With one probe, the floating level lies 0.050 meV above μ_R, at the middle of the bias window. With ten probes, the potential falls by 0.1 mV/11 = 9.09 μV per interval. The length-dependent part is then 10/11 = 91% of the total resistance; at N = 100 it is 99%.

The transport coefficients are

D = (1.585 × 10⁵ m/s)(10⁻⁶ m)/2 = 0.0793 m²/s = 793 cm²/s,

mobility = (793 cm²/s)/(2 × 0.005 V) ≈ 79 300 cm²/Vs.

For the heating, kT = 0.0862 meV and eV/2 = 0.05 meV. Thus

T_P/T = √(1 + (3/π²)(0.05/0.0862)²) = 1.05.

An uncooled single probe warms from 1 K to 1.05 K.

The mass is close to that of GaAs. A subband spacing of 12 meV needs a narrow channel, about 37 nm wide for hard walls; a width of 50 to 100 nm would give only about 6 to 2 meV, so many gate-defined wires have a smaller single-mode range than assumed here. In clean wires at low temperature, mean free paths of a micrometre or more can be reached. Those paths are usually limited by static disorder, which scatters coherently as in (f). The probe spacing of 1000 nm is therefore an illustrative choice: in a clean GaAs wire at 1 K, phonons turn electrons back far more rarely than once per micrometre. A wire of 100 probes would be 100 μm long, far longer than is usual for a single-mode wire; that case shows the scaling and does not describe a typical device. At 1 K, thermal occupation of the second subband is negligible. At 77 K, with the Fermi level held fixed, a probe-free wire would receive 0.68 G0 from the first mode and 0.26 G0 from the second. Their sum lies near G0, but the wire is no longer single-mode. The neglect of interactions is also doubtful. With relative permittivity 13, the ratio e²/(4πε₀ε_r ħv) is 1.06, so they are not weak, and this model cannot say how far they shift the resistance. Real inelastic events may also leave an electron's direction unchanged. Such events do not reduce the net flux, and counting them as full probes would overstate the resistance.

*(f) Coherent scatterers*

One scatterer with transmission 1/2 also gives G0/2. A series of them behaves differently. For two scatterers with transmissions T₁ and T₂ and reflections R₁ and R₂, summing the waves that bounce between them gives

T₁₂ = T₁T₂/|1 − √(R₁R₂) e^{iφ}|²,

where φ is the phase of one round trip. Take the logarithm and average over a uniformly distributed φ. Since ln(1 − z) = −Σ_{k≥1} z^k/k for |z| < 1, every term with z = √(R₁R₂) e^{iφ} averages to zero. Therefore

⟨ln T₁₂⟩ = ln T₁ + ln T₂.

Adding scatterers one at a time gives ⟨ln T⟩ = −N ln 2. The typical resistance, defined through this average, is 2^N in units of h/2e². For N = 10 this is 1024, against 11 for the probes. A sample of 40 000 chains with random phases gave ⟨ln T⟩ = −6.953, against −10 ln 2 = −6.931, or a typical 1/T of 1047. These values hold for electrons of a single energy, so a measurement would need kT and eV well below about ħv/L, where L is the length of the chain. For ten scatterers 1000 nm apart in the wire of (e), ħv/L is only 0.010 meV, while kT at 1 K is 0.086 meV. Averaging over energy then makes the resistance much smaller than 1024 units.

The growth is exponential because the waves keep their phase along the whole chain and the phases between scatterers are random. Identical scatterers at equal spacing would instead have ranges of energy without such growth. In (c) every absorption erases the phase, so no interference builds up along the chain and the resistance grows linearly.

**Variation 1: probes that absorb a fraction α**

Let each probe absorb a fraction α of the electrons arriving from either side, pass the rest and reflect none. Find the resistance of N such probes.

Measure fluxes so that L emits 1 and R emits 0. Let r_i and l_i be the right- and left-moving fluxes just after probe i, with r_0 = 1 and l_N = 0. Probe i receives r_{i−1} from the left and l_i from the right. It absorbs α(r_{i−1} + l_i) and re-emits half to each side, so

r_i = (1 − α)r_{i−1} + (α/2)(r_{i−1} + l_i) = (1 − α/2)r_{i−1} + (α/2)l_i.

The net flux j = r_i − l_i is the same in every segment. Substituting l_i = r_i − j gives

(1 − α/2)r_i = (1 − α/2)r_{i−1} − (α/2)j,

r_i = r_{i−1} − jα/(2 − α).

After N probes, r_N = 1 − Njα/(2 − α). Since l_N = 0, also r_N = j. As j = G/G0,

G0/G = 1 + Nα/(2 − α).

Setting α = 1 restores N + 1, and α → 0 restores the perfect wire. The length that replaces d in the Ohmic term is ℓ = d(2 − α)/α. For weak absorption ℓ ≈ 2d/α, twice the mean distance d/α between absorptions, because half of the re-emitted electrons continue forward.

The wave model with weaker absorption had α = 0.4994. One probe gave G/G0 = 0.7503 = 1 − α/2, and three gave 0.5004, in agreement with the formula. In the example of (e), ten probes with α = 0.9 give G0/G = 1 + 9/1.1 = 9.18 instead of 11, so the resistance is 17% lower than for full absorption.

**Variation 2: probes with a single channel**

A symmetric single-channel probe has T_PL = T_PR and T_PL + T_PR ≤ 1, so it absorbs at most half the electrons from either side. At this maximum, take transmission amplitude 1/2, reflection amplitude −1/2 and amplitude 1/√2 between the wire and the probe. Find G for one probe and for two.

For one probe, μ_P again lies midway. A quarter of the electrons pass directly, and half enter the probe, so

G/G0 = 1/4 + (1/2)(1/2) = 1/2.

The value matches that of the full absorber, but a quarter of the electrons are now reflected coherently.

For two probes, let z = e^{iφ} be the round-trip phase factor between them and c = cos φ. A unit wave from L produces, just after probe 1, the right-moving amplitude

A = 1/2 + (−1/2)²zA, hence A = (1/2)/(1 − z/4).

The wave returning to probe 1 is −zA/2. The amplitude entering probe 1 is therefore (1 − zA/2)/√2 = (1 − z/2)/[√2(1 − z/4)]. The amplitude entering probe 2 has size |A|/√2, and that reaching R has size |A|/2. A wave emitted by probe 1 enters probe 2 with amplitude of size (1/2)/|1 − z/4|. Squaring, with M = 16|1 − z/4|² = 17 − 8c,

T_1L = (10 − 8c)/M, T_2L = 2/M, T_RL = 1/M, T_21 = 4/M.

Use potentials 1/2 and −1/2 for L and R. By mirror symmetry the probes sit at x and −x. Zero current at probe 1 requires

(10 − 8c)(1/2 − x) = 2(x + 1/2) + 4(2x),

4 − 4c = (20 − 8c)x, hence x = (1 − c)/(5 − 2c).

The current leaving L then gives

G/G0 = [1 + (10 − 8c)(1/2 − x) + 2(1/2 + x)]/M
= [7 − 4c − 8(1 − c)x]/M
= 9(3 − 2c)/[(5 − 2c)(17 − 8c)].

At c = 1 this is 1/3, the value for two full absorbers. At c = −1 it is 9/35 ≈ 0.257. On the chain used above, probe separations from 1 to 12 sites gave values from 0.262 to 0.347, so the conductance can lie on either side of 1/3. Part of each wave keeps its phase, and the result depends on the spacing. Full absorption without reflection gives the law G0/(N + 1) at every spacing. The two half-absorbing probes here give 1/3 only at c = 1 and c = 1/4, so a correct value for one probe does not guarantee the law for two.

Computed values

```
effective mass = 0.07 electron masses
Fermi energy above first subband = 5.0 meV
second subband above first = 12.0 meV
temperature = 1.0 K; kT = 0.0862 meV
bias = 0.10 mV; probe spacing = 1000 nm
relative permittivity = 13.0
Fermi speed = 1.5851e+05 m/s
Fermi wavelength = 65.56 nm
electron line density = 0.06102 per nm
G0 = 77.481 microsiemens
N=0: L=0 nm, R=12.906 kohm, G=77.481 microsiemens
N=1: L=1000 nm, R=25.813 kohm, G=38.740 microsiemens
N=2: L=2000 nm, R=38.719 kohm, G=25.827 microsiemens
N=5: L=5000 nm, R=77.438 kohm, G=12.913 microsiemens
N=10: L=10000 nm, R=141.970 kohm, G=7.044 microsiemens
N=100: L=100000 nm, R=1303.547 kohm, G=0.767 microsiemens
Ohmic part of R at N=10: 0.9091
Ohmic part of R at N=100: 0.9901
current without probe = 7.7481 nA
current with one probe = 3.8740 nA
current with ten probes = 0.7044 nA
one-probe level above right = 0.0500 meV
potential step with ten probes = 9.091 microvolt
resistance per length = 0.01291 kohm/nm
diffusion constant = 792.56 cm2/s
mobility = 79256 cm2/Vs
wave test, full probe: absorption = 0.99999999
wave test, full probe: reflection = 2.86e-10
wave test, full probe: direct transmission = 6.80e-09
wave test, N=1: G/G0 = 0.5000000
wave test, N=2: G/G0 = 0.3333333
wave test, N=3: G/G0 = 0.2500000
wave test, N=4: G/G0 = 0.2000000
wave test, partial probe: alpha = 0.49936
wave test, one partial probe: G/G0 = 0.75032
wave test, three partial probes: G/G0 = 0.50043
point probe: absorption = 0.5000, reflection = 0.2500
one matched point probe: G/G0 = 0.5000
two point probes, 12 separations: G/G0 = 0.2618 to 0.3468
one-probe temperature after heating = 1.0499 K
first-mode thermal loss at 1 K = 6.33e-26
second-mode share at 1 K = 5.27e-36
at 77 K, fixed Fermi level: first mode = 0.6799 G0
at 77 K, fixed Fermi level: second mode = 0.2583 G0
ten probes, alpha=0.9: R G0 = 9.1818
ten coherent scatterers: mean ln T = -6.953
ten coherent scatterers: typical 1/T = 1047
Coulomb coupling e2/(4 pi eps hbar v) = 1.062
```
